# Exchange and the quantum capacitance of a two-dimensional electron gas: verification in Python

```python
"""
Result under test: for an unpolarised, strictly two-dimensional electron gas,
Hartree-Fock gives d(mu)/dn = pi*(1 - sqrt(2)*rs/pi), zero at rs = pi/sqrt(2).
Effective atomic units: length a* = kappa*a0/m, energy Ha* = Ha*m/kappa^2.
n = areal density, rs = 1/sqrt(pi*n), kf = Fermi wave number, mu = chemical
potential without the average Hartree term, v(q) = interaction,
flavours = number of equally filled spin (or spin-valley) species.
Inverse quantum capacitance = (d(mu)/dn)/e^2.
The example is a hole layer in monolayer WSe2 between hBN, rough parameters.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j1, expit
from pyscf.dft import libxc

pi = np.pi
x_gl, w_gl = np.polynomial.legendre.leggauss(240)
angle = (x_gl + 1) * pi / 4
weight = w_gl * pi / 4


def bare(q):
    return 2 * pi / q


def energy_density(n, v=bare, flavours=2):
    """Kinetic plus exchange energy per area from Fermi-disc integrals."""
    kf = np.sqrt(4 * pi * n / flavours)
    k = kf * np.sin(angle)
    kinetic = flavours * np.sum(weight * kf * np.cos(angle) * k**3) / (4 * pi)
    q = 2 * kf * np.sin(angle)
    overlap = 2 * kf**2 * (pi / 2 - angle) - q * kf * np.cos(angle)
    integrand = 2 * kf * np.cos(angle) * q * v(q) * overlap
    exchange = -flavours / 2 * np.sum(weight * integrand) / (8 * pi**3)
    return kinetic + exchange


def second_difference(function, n):
    h = 1e-3 * n
    return (function(n + h) - 2 * function(n) + function(n - h)) / h**2


def density(rs):
    return 1 / (pi * rs**2)


def slope_general(n, v):
    """Angular formula for d(mu)/dn with two flavours."""
    q = 2 * np.sqrt(2 * pi * n) * np.sin(angle)
    return pi - 2 / pi * np.sum(weight * np.sin(angle)**2 * v(q))


# Exchange energy from the real-space exchange hole.
hole_integral = quad(lambda x: (j1(x) / x)**2, 1e-12, 200, limit=1000)[0]
assert abs(hole_integral - 4 / (3 * pi)) < 1e-5  # omitted tail is about 4e-6

# Explicit exchange sum in a periodic square cell of unit side.
grid = np.arange(-20, 21)
gx, gy = np.meshgrid(grid, grid)
inside = gx**2 + gy**2 <= 400
px, py = gx[inside].astype(float), gy[inside].astype(float)
orbitals = len(px)
distance = np.hypot(px[:, None] - px[None, :], py[:, None] - py[None, :])
np.fill_diagonal(distance, np.inf)
cell_raw = -0.5 * np.sum(1 / distance) / orbitals
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
madelung = float(4 * mp.zeta(0.5) * beta_half)
cell_kf = np.sqrt(4 * pi * orbitals)
cell_ratio = (cell_raw + madelung / 2) / (-4 * cell_kf / (3 * pi))
assert abs(cell_ratio - 1) < 5e-3  # finite number of orbitals

# Chemical potential and its slope from numerical energies.
for rs in (0.7, 2.0, 5.0):
    n = density(rs)
    kf = np.sqrt(2) / rs
    h = 1e-4 * n
    mu = (energy_density(n + h) - energy_density(n - h)) / (2 * h)
    assert abs(mu - (kf**2 / 2 - 2 * kf / pi)) < 1e-6
    slope = second_difference(energy_density, n)
    assert abs(slope - pi * (1 - np.sqrt(2) * rs / pi)) < 1e-5
rs_zero = brentq(lambda r: second_difference(energy_density, density(r)), 1, 4)
assert abs(rs_zero - pi / np.sqrt(2)) < 1e-5

# Full polarisation crosses the unpolarised state before that zero.
rs_polar = brentq(lambda r: energy_density(density(r), bare, 1)
                  - energy_density(density(r), bare, 2), 1, 4)
assert abs(rs_polar - 3 * pi / (8 * (2 - np.sqrt(2)))) < 1e-7
assert rs_polar < rs_zero


# The orbital-energy slope diverges logarithmically at the Fermi edge.
def self_energy(k):
    def ray(t):
        return -k * np.cos(t) + np.sqrt(1 - (k * np.sin(t))**2)
    return -quad(ray, 0, pi, points=[pi / 2], epsabs=1e-12,
                 epsrel=1e-12, limit=300)[0] / pi


def edge_slope(gap):
    h = gap / 10
    return (self_energy(1 - gap + h) - self_energy(1 - gap - h)) / (2 * h)


log_growth = edge_slope(1e-4) - edge_slope(1e-3)
assert abs(log_growth - np.log(10) / pi) < 0.02


# Two-dimensional exchange and correlation from libxc.
def libxc_energy(name, n):
    return float(np.ravel(libxc.eval_xc(name, np.array([n]))[0])[0])


for rs in (1.0, 3.0):
    expected = -4 * np.sqrt(2) / (3 * pi * rs)
    assert abs(libxc_energy('LDA_X_2D', density(rs)) - expected) < 1e-6


def correlated_energy(n):
    return energy_density(n) + n * libxc_energy('LDA_C_2D_AMGB', n)


rs_corr = brentq(lambda r: second_difference(correlated_energy, density(r)),
                 1, 4)
assert rs_corr < rs_zero

# Rough parameters for WSe2 holes between hBN layers with two equal gates.
mass = 0.40
eps_in, eps_out = 6.9, 3.5
eps_in_fast, eps_out_fast = 4.9, 3.0
sheet_nm, gate_nm = 4.5, 10.0
band_gap, spin_orbit = 1.7, 0.45
barrier, barrier_mass = 1.0, 0.5
kappa = np.sqrt(eps_in * eps_out)
kappa_fast = np.sqrt(eps_in_fast * eps_out_fast)
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
hartree_ev = sc.physical_constants['Hartree energy in eV'][0]
a_star = bohr_nm * kappa / mass
ha_star = hartree_ev * mass / kappa**2
to_cm2 = 1e14 / a_star**2
n_zero = density(rs_zero)
fermi_ev = pi * n_zero * ha_star
inverse_unit = ha_star * a_star**2 * 1e-18 / sc.e * 1e-2  # cm^2/uF
inverse_geo = gate_nm * 1e-9 / (2 * sc.epsilon_0 * eps_out) * 1e-2

# Sheet polarisability and gate screening in units of a*.
sheet = sheet_nm / kappa / a_star
gate = gate_nm * np.sqrt(eps_in / eps_out) / a_star


def v_sheet(q):
    return 2 * pi / (q * (1 + sheet * q))


def v_gate(q):
    return 2 * pi * np.tanh(gate * q) / q


def v_both(q):
    return 2 * pi / (q * (1 / np.tanh(gate * q) + sheet * q))


assert abs(v_gate(1e-6) * inverse_unit / inverse_geo - 1) < 1e-6
zeros = []
for v in (v_sheet, v_gate, v_both):
    for rs in (1.5, 4.0):
        numerical = second_difference(lambda n: energy_density(n, v),
                                      density(rs))
        assert abs(numerical - slope_general(density(rs), v)) < 1e-4
    zeros.append(brentq(lambda r: slope_general(density(r), v), 1, 12))
n_both = density(zeros[2])
fermi_both = pi * n_both * ha_star
assert zeros[0] > rs_zero and zeros[1] > rs_zero


def polarisation_mev(n, v):
    return 1e3 * ha_star * (energy_density(n, v, 1)
                            - energy_density(n, v, 2)) / n


# Thermal increase of the kinetic part of d(mu)/dn.
def thermal_factor(fermi, temperature):
    return 1 / (-np.expm1(-fermi * sc.e / (sc.k * temperature)))


reduced = fermi_ev * sc.e / (sc.k * 300)
eta = np.log(np.expm1(reduced))
filling = quad(lambda e: expit(eta - e), 0, 80)[0]
response = quad(lambda e: expit(eta - e) * expit(e - eta), 0, 80)[0]
assert abs(filling - reduced) < 1e-7
assert abs(1 / response - thermal_factor(fermi_ev, 300)) < 1e-7


# Massive-Dirac estimate of the change in kinetic slope.
def dirac_energy(parabolic):
    return np.sqrt(band_gap**2 / 4 + band_gap * parabolic) - band_gap / 2


step = 1e-5
dirac_ratio = (dirac_energy(fermi_ev + step)
               - dirac_energy(fermi_ev - step)) / (2 * step)


# Gate field and WKB exponent of a triangular hole barrier.
def gate_field(n):
    return n / (a_star * 1e-9)**2 * sc.e / (2 * sc.epsilon_0 * eps_out)


def wkb_exponent(n):
    field = gate_field(n)
    width = min(barrier / field, gate_nm * 1e-9)
    scale = 2 * np.sqrt(2 * barrier_mass * sc.m_e * sc.e) / sc.hbar
    return scale * width * quad(
        lambda s: np.sqrt(max(barrier - field * width * s, 0)), 0, 1)[0]


print(f"Exchange-hole integral: {hole_integral:.6f}")
print(f"Periodic-cell orbitals per spin: {orbitals}")
print(f"Periodic-cell / formula exchange: {cell_ratio:.5f}")
print(f"Madelung constant times cell side: {madelung:.5f}")
print(f"HF zero, rs: {rs_zero:.5f}")
print(f"HF zero, kf a*: {np.sqrt(2) / rs_zero:.5f}")
print(f"HF polarisation crossing, rs: {rs_polar:.5f}")
print(f"Zero with AMGB correlation, rs: {rs_corr:.4f}")
print(f"Edge-slope growth per decade: {log_growth:.4f}")
print(f"Input hole mass: {mass:.2f} m_e")
print(f"Input hBN static in/out permittivity: {eps_in:.1f}, {eps_out:.1f}")
print(f"Input hBN fast in/out permittivity: "
      f"{eps_in_fast:.1f}, {eps_out_fast:.1f}")
print(f"Input sheet polarisability length: {sheet_nm:.1f} nm")
print(f"Input thickness of each gate insulator: {gate_nm:.1f} nm")
print(f"Input band gap: {band_gap:.2f} eV")
print(f"Input spin-orbit splitting: {spin_orbit:.2f} eV")
print(f"Input hole barrier: {barrier:.1f} eV, mass {barrier_mass:.1f} m_e")
print(f"Static kappa: {kappa:.3f}")
print(f"Effective Bohr radius: {a_star:.4f} nm")
print(f"Effective Hartree: {ha_star:.4f} eV")
print(f"Ideal zero density: {n_zero * to_cm2:.3e} cm^-2")
print(f"Fermi energy at ideal zero: {fermi_ev * 1e3:.2f} meV")
print(f"Kinetic inverse C_q: {pi * inverse_unit:.5f} cm^2/uF")
print(f"Inverse geometric capacitance: {inverse_geo:.5f} cm^2/uF")
for n_cm2 in (5e12, 1e13, 2e13):
    n = n_cm2 / to_cm2
    inverse_q = second_difference(energy_density, n) * inverse_unit
    total = inverse_geo + inverse_q
    assert total > 0
    print(f"n={n_cm2:.1e} cm^-2: rs={1 / np.sqrt(pi * n):.3f}, "
          f"1/C_q={inverse_q:.5f}, 1/C_total={total:.5f} cm^2/uF")
for label, rs in zip(("sheet", "gates", "sheet and gates"), zeros):
    print(f"HF zero with {label}: rs={rs:.4f}, "
          f"n={density(rs) * to_cm2:.3e} cm^-2")
print(f"Ideal density with AMGB: {density(rs_corr) * to_cm2:.3e} cm^-2")
fast_density = n_zero * 1e14 / (bohr_nm * kappa_fast / mass)**2
print(f"Ideal zero with fast kappa={kappa_fast:.3f}: "
      f"{fast_density:.3e} cm^-2")
print(f"Polarised minus unpolarised, ideal zero: "
      f"{polarisation_mev(n_zero, bare):.2f} meV/hole")
print(f"Polarised minus unpolarised, screened zero: "
      f"{polarisation_mev(n_both, v_both):.2f} meV/hole")
print(f"Fermi energy at screened zero: {fermi_both * 1e3:.2f} meV")
for temperature in (4, 300):
    print(f"Kinetic thermal factor at {temperature} K, ideal/screened zero: "
          f"{thermal_factor(fermi_ev, temperature):.4f}, "
          f"{thermal_factor(fermi_both, temperature):.4f}")
print(f"Dirac / parabolic kinetic slope, ideal zero: {dirac_ratio:.4f}")
print(f"Fermi energy / spin-orbit splitting: {fermi_ev / spin_orbit:.4f}")
for label, n in (("ideal", n_zero), ("screened", n_both)):
    print(f"Gate field at {label} zero: {gate_field(n) * 1e-8:.3f} MV/cm")
    print(f"WKB exponent at {label} zero: {wkb_exponent(n):.2f}")
print("checks complete")
```

Running it gives:

```
Exchange-hole integral: 0.424409
Periodic-cell orbitals per spin: 1257
Periodic-cell / formula exchange: 1.00021
Madelung constant times cell side: -3.90026
HF zero, rs: 2.22144
HF zero, kf a*: 0.63662
HF polarisation crossing, rs: 2.01114
Zero with AMGB correlation, rs: 2.0339
Edge-slope growth per decade: 0.7321
Input hole mass: 0.40 m_e
Input hBN static in/out permittivity: 6.9, 3.5
Input hBN fast in/out permittivity: 4.9, 3.0
Input sheet polarisability length: 4.5 nm
Input thickness of each gate insulator: 10.0 nm
Input band gap: 1.70 eV
Input spin-orbit splitting: 0.45 eV
Input hole barrier: 1.0 eV, mass 0.5 m_e
Static kappa: 4.914
Effective Bohr radius: 0.6501 nm
Effective Hartree: 0.4507 eV
Ideal zero density: 1.526e+13 cm^-2
Fermi energy at ideal zero: 91.33 meV
Kinetic inverse C_q: 0.03735 cm^2/uF
Inverse geometric capacitance: 1.61344 cm^2/uF
n=5.0e+12 cm^-2: rs=3.881, 1/C_q=-0.02791, 1/C_total=1.58554 cm^2/uF
n=1.0e+13 cm^-2: rs=2.744, 1/C_q=-0.00879, 1/C_total=1.60465 cm^2/uF
n=2.0e+13 cm^-2: rs=1.940, 1/C_q=0.00472, 1/C_total=1.61817 cm^2/uF
HF zero with sheet: rs=3.9187, n=4.904e+12 cm^-2
HF zero with gates: rs=2.2227, n=1.524e+13 cm^-2
HF zero with sheet and gates: rs=3.9261, n=4.886e+12 cm^-2
Ideal density with AMGB: 1.821e+13 cm^-2
Ideal zero with fast kappa=3.834: 2.507e+13 cm^-2
Polarised minus unpolarised, ideal zero: -4.78 meV/hole
Polarised minus unpolarised, screened zero: -2.39 meV/hole
Fermi energy at screened zero: 29.24 meV
Kinetic thermal factor at 4 K, ideal/screened zero: 1.0000, 1.0000
Kinetic thermal factor at 300 K, ideal/screened zero: 1.0301, 1.4764
Dirac / parabolic kinetic slope, ideal zero: 0.9073
Fermi energy / spin-orbit splitting: 0.2030
Gate field at ideal zero: 3.945 MV/cm
WKB exponent at ideal zero: 12.24
Gate field at screened zero: 1.263 MV/cm
WKB exponent at screened zero: 38.24
checks complete
```
